# Why nickelocene has longer, weaker metal-ring bonds than ferrocene: verification in Python

```python
"""
Result under test: in a metal sandwich with two five-membered rings, two
electrons in the degenerate antibonding pair e1g* (20 valence electrons)
halve the e1g covalent interaction at fixed geometry, lengthen the
metal-ring distance and weaken the bond relative to 18 electrons.

Model: 10 carbon p orbitals along z and 5 metal d orbitals.
h       metal to ring-plane distance (nm), equal for both rings
delta   metal d level minus ring e1 level (eV)
beta    neighbour coupling inside a ring (eV)
vs, vp  sigma and pi p-d couplings at the reference bond length (eV)
reach   decay length of the short-range repulsion (nm)
overlap ratio of p-d overlap to minus p-d coupling (1/eV)
charge  metal charge, balanced by the ten carbons (units of e)
n_star  number of electrons in e1g*
All parameters are chosen round values, not fitted to real metallocenes;
the sizes of the computed changes depend on them.
"""
import numpy as np
from scipy.linalg import eigh
from scipy.optimize import brentq
from scipy import constants as const

RADIUS = 0.120
H_REF = 0.165
D_REF = np.hypot(RADIUS, H_REF)
POWER = 3.5
RING_MASS_U = 65.0
EXCHANGE = 0.6
TEMPERATURE = 300.0
BASE = dict(delta=2.5, beta=-2.5, vs=-1.6, vp=0.72, reach=0.020,
            overlap=0.0, charge=0.0, twist=np.pi / 5)
COULOMB = const.e / (4 * np.pi * const.epsilon_0) * 1e9  # eV nm

# Unit-norm symmetric traceless tensors of z2, xz, yz, xy, x2-y2
D_TENSORS = np.zeros((5, 3, 3))
D_TENSORS[0] = np.diag([-1.0, -1.0, 2.0]) / np.sqrt(6)
for index, (i, j) in zip((1, 2, 3), ((0, 2), (1, 2), (0, 1))):
    D_TENSORS[index, i, j] = D_TENSORS[index, j, i] = 1 / np.sqrt(2)
D_TENSORS[4] = np.diag([1.0, -1.0, 0.0]) / np.sqrt(2)


def carbon_positions(h, twist):
    angle = 2 * np.pi * np.arange(5) / 5
    rings = []
    for phi, z in ((angle, h), (angle + twist, -h)):
        rings.append(np.column_stack((RADIUS * np.cos(phi),
                                      RADIUS * np.sin(phi),
                                      np.full(5, z))))
    return np.vstack(rings)


def matrices(h, p):
    """Hamiltonian and overlap, built atom by atom."""
    xyz = carbon_positions(h, p["twist"])
    dist = np.linalg.norm(xyz, axis=1)
    u = xyz / dist[:, None]
    uqu = np.einsum("ai,mij,aj->am", u, D_TENSORS, u)
    zqu = np.einsum("mj,aj->am", D_TENSORS[:, 2, :], u)
    along = u[:, 2:3] * uqu
    pd = (np.sqrt(1.5) * p["vs"] * along
          + np.sqrt(2) * p["vp"] * (zqu - along))
    pd *= ((D_REF / dist) ** POWER)[:, None]
    alpha = -p["delta"] / 2 - 2 * p["beta"] * np.cos(2 * np.pi / 5)
    ham = np.zeros((15, 15))
    for start in (0, 5):
        for a in range(5):
            b = (a + 1) % 5
            ham[start + a, start + a] = alpha
            ham[start + a, start + b] = p["beta"]
            ham[start + b, start + a] = p["beta"]
    ham[10:, 10:] = np.eye(5) * p["delta"] / 2
    ham[:10, 10:] = pd
    ham[10:, :10] = pd.T
    ovl = np.eye(15)
    ovl[:10, 10:] = -p["overlap"] * pd
    ovl[10:, :10] = -p["overlap"] * pd.T
    return ham, ovl


def levels(h, p):
    ham, ovl = matrices(h, p)
    if p["overlap"] == 0.0:
        return np.linalg.eigvalsh(ham)
    return eigh(ham, ovl, eigvals_only=True)


def occupations(n_star):
    occ = np.zeros(15)
    occ[:9] = 2.0
    occ[9:11] = n_star / 2
    return occ


def energy(h, occ, p, amplitude):
    d = np.hypot(RADIUS, h)
    total = occ @ levels(h, p)
    total += amplitude * np.exp(-(d - D_REF) / p["reach"])
    if p["charge"] != 0.0:
        xyz = carbon_positions(h, p["twist"])
        gaps = np.linalg.norm(xyz[:5, None] - xyz[None, 5:], axis=2)
        q = p["charge"]
        total += COULOMB * q**2 * (-1 / d + 0.01 * np.sum(1 / gaps))
    return total


def slope(h, occ, p, amplitude, step=1e-5):
    return (energy(h + step, occ, p, amplitude)
            - energy(h - step, occ, p, amplitude)) / (2 * step)


def fit_amplitude(p):
    """Repulsion that puts the 18-electron minimum at H_REF."""
    attraction = slope(H_REF, occupations(0), p, 0.0)
    return attraction * p["reach"] * D_REF / H_REF


def minimum(occ, p, amplitude):
    h = brentq(slope, 0.145, 0.260, args=(occ, p, amplitude), xtol=1e-12)
    e = 1e-4
    k = (slope(h + e, occ, p, amplitude)
         - slope(h - e, occ, p, amplitude)) / (2 * e)
    assert k > 0
    return h, k


def group_couplings(h, p):
    """Derived couplings of the two-ring a1g, e1g, e2g combinations."""
    d = np.hypot(RADIUS, h)
    s, n = RADIUS / d, h / d
    vs, vp = (p[x] * (D_REF / d) ** POWER for x in ("vs", "vp"))
    v0 = np.sqrt(10) * (n * (n**2 - s**2 / 2) * vs
                        + np.sqrt(3) * n * s**2 * vp)
    v1 = np.sqrt(5) * s * (np.sqrt(3) * n**2 * vs + (1 - 2 * n**2) * vp)
    v2 = np.sqrt(5) * n * s**2 * (np.sqrt(3) / 2 * vs - vp)
    return np.array([v0, v1, v2])


def formula_levels(h, p):
    alpha = -p["delta"] / 2 - 2 * p["beta"] * np.cos(2 * np.pi / 5)
    result = []
    for k, v in enumerate(group_couplings(h, p)):
        ring = alpha + 2 * p["beta"] * np.cos(2 * np.pi * k / 5)
        metal = p["delta"] / 2
        root = np.hypot((metal - ring) / 2, v)
        mean = (metal + ring) / 2
        result += [ring, mean - root, mean + root] * (1 if k == 0 else 2)
    return np.sort(result)


# Symmetry formulas against the full matrix, staggered and eclipsed
for h_test in (0.150, 0.165, 0.185, 0.220):
    for twist in (np.pi / 5, 0.0, 0.2):
        trial = dict(BASE, twist=twist)
        assert np.allclose(levels(h_test, trial),
                           formula_levels(h_test, trial), atol=1e-10)

v0, v1, v2 = group_couplings(H_REF, BASE)
half = BASE["delta"] / 2
root = np.hypot(half, v1)
anti_shift = root - half
metal_share = (1 + half / root) / 2

# Orbital character and covalent interaction from eigenvectors
ham, _ = matrices(H_REF, BASE)
eps, vec = np.linalg.eigh(ham)
assert abs(eps[9] - eps[10]) < 1e-10
assert eps[9] - eps[8] > 0.1 and eps[11] - eps[10] > 0.1
assert np.allclose(np.sum(vec[11:13, 9:11] ** 2, axis=0), metal_share)
interaction = {}
for n_star in (0, 1, 2, 4):
    density = (vec * occupations(n_star)) @ vec.T
    interaction[n_star] = 2 * np.sum(density[11:13, :10] * ham[11:13, :10])
    predicted = -(4 - n_star) * v1**2 / root
    assert abs(interaction[n_star] - predicted) < 1e-9

# Slope of the antibonding level and first-order bond response
dh = 1e-5
v1_slope = (group_couplings(H_REF + dh, BASE)[1]
            - group_couplings(H_REF - dh, BASE)[1]) / (2 * dh)
anti_slope = v1 * v1_slope / root
direct_slope = (levels(H_REF + dh, BASE)[9]
                - levels(H_REF - dh, BASE)[9]) / (2 * dh)
assert anti_slope < 0
assert abs(anti_slope / direct_slope - 1) < 1e-5

amp = fit_amplitude(BASE)
table = {}
for n_star in (0, 1, 2):
    occ = occupations(n_star)
    h, k = minimum(occ, BASE, amp)
    depth = energy(1e3, occ, BASE, amp) - energy(h, occ, BASE, amp)
    k_si = k * const.e / 1e-18
    omega = np.sqrt(k_si / (2 * RING_MASS_U * const.atomic_mass))
    wavenumber = omega / (2 * np.pi * const.c) / 100
    table[n_star] = (h, np.hypot(RADIUS, h), k_si, wavenumber, depth, k)
assert abs(table[0][0] - H_REF) < 1e-7
assert table[0][0] < table[1][0] < table[2][0]
assert table[0][2] > table[1][2] > table[2][2]
assert table[0][4] > table[1][4] > table[2][4] > 0

small = 0.02
small_shift = minimum(occupations(small), BASE, amp)[0] - H_REF
small_formula = small * abs(anti_slope) / table[0][5]
# The remaining difference is second order in the small occupation
assert abs(small_shift / small_formula - 1) < 0.03
linear_shift = 2 * abs(anti_slope) / table[0][5]
full_shift = table[2][0] - table[0][0]

# Pointwise ordering of the covalent energies
for h_test in np.linspace(0.15, 0.40, 26):
    extra = (energy(h_test, occupations(2), BASE, amp)
             - energy(h_test, occupations(0), BASE, amp))
    assert extra - BASE["delta"] > 0

# Control: the same two electrons in the nonbonding ring e2u pair
control_occ = occupations(0)
control_occ[11:13] = 1.0
control_shift = minimum(control_occ, BASE, amp)[0] - H_REF
assert abs(control_shift) < 1e-7

vertical_cost = 2 * anti_shift
occ2 = occupations(2)
vertical_check = (energy(H_REF, occ2, BASE, amp)
                  - energy(H_REF, occupations(0), BASE, amp)
                  - BASE["delta"])
assert abs(vertical_check - vertical_cost) < 1e-9
relaxation = (energy(H_REF, occ2, BASE, amp)
              - energy(table[2][0], occ2, BASE, amp))
assert abs(table[0][4] - table[2][4] - vertical_cost + relaxation) < 1e-7

# Model variations; repulsion refitted to the same 18-electron distance
variants = [("repulsion range 0.017 nm", dict(reach=0.017)),
            ("repulsion range 0.023 nm", dict(reach=0.023)),
            ("all p-d overlaps, e1g 0.10", dict(overlap=0.10 / abs(v1))),
            ("ionic, metal charge +1", dict(charge=1.0))]
variant_results = []
for label, change in variants:
    p = dict(BASE, **change)
    a = fit_amplitude(p)
    h18, k18 = minimum(occupations(0), p, a)
    h20, k20 = minimum(occupations(2), p, a)
    assert h20 > h18 and k20 < k18
    variant_results.append((label, h20 - h18, k20 / k18))

# Heavier metal: lower d level, weaker coupling, unchanged repulsion
heavy = dict(BASE, delta=BASE["delta"] - 1.0, vs=0.9 * BASE["vs"],
             vp=0.9 * BASE["vp"])
metal_only = minimum(occupations(0), heavy, amp)[0] - H_REF
both = minimum(occupations(2), heavy, amp)[0] - H_REF
assert full_shift > abs(metal_only)
assert both > metal_only

gap = eps[9] - eps[8]
kt = const.k * TEMPERATURE / const.e
boltzmann = np.exp(-gap / kt)
triplet_cost = gap - EXCHANGE
quintet_cost = 2 * eps[9] - eps[8] - eps[7] - 4 * EXCHANGE
assert triplet_cost > 0 and quintet_cost > 0 and boltzmann < 1e-6

print(f"ring radius {RADIUS:.3f} nm; 18-electron h (input) {H_REF:.3f} nm")
print(f"d level above ring e1: {BASE['delta']:.2f} eV")
print(f"ring neighbour coupling beta: {BASE['beta']:.2f} eV")
print(f"p-d sigma, pi couplings: {BASE['vs']:.2f}, {BASE['vp']:.2f} eV")
print(f"coupling falls as distance to the power -{POWER:.1f}")
print(f"repulsion range: {BASE['reach']:.3f} nm")
print(f"fitted repulsion at 18-electron minimum: {amp:.3f} eV")
print(f"group coupling a1g: {v0:.3f} eV")
print(f"group coupling e1g: {v1:.3f} eV")
print(f"group coupling e2g: {v2:.3f} eV")
print(f"e1g half splitting W: {root:.3f} eV")
print(f"e1g* shift above d level: {anti_shift:.3f} eV")
print(f"metal share of e1g*: {metal_share:.3f}")
print("d-type levels relative to free d level, eV:")
print(f"  e2g {eps[6]-half:.3f}, a1g {eps[8]-half:.3f}, "
      f"e1g* {eps[9]-half:.3f}")
for n_star in (0, 1, 2):
    print(f"e1g interaction at fixed h, n*={n_star}: "
          f"{interaction[n_star]:.3f} eV")
print(f"ratio n*=2 to n*=0: {interaction[2]/interaction[0]:.3f}")
print(f"slope of e1g* level: {anti_slope:.2f} eV/nm per electron")
for n_star, (h, d, k_si, wn, depth, _) in table.items():
    print(f"{18+n_star} electrons, n*={n_star}: h {h:.4f} nm, "
          f"M-C {d:.4f} nm")
    print(f"  k {k_si:.1f} N/m, stretch {wn:.0f} cm^-1, "
          f"well depth {depth:.3f} eV")
print(f"ring mass used: {RING_MASS_U:.1f} u")
print(f"lengthening of h, full: {full_shift:.4f} nm")
print(f"lengthening of h, first order: {linear_shift:.4f} nm")
print(f"M-C lengthening: {table[2][1]-table[0][1]:.4f} nm")
print(f"force constant ratio 20e/18e: {table[2][2]/table[0][2]:.3f}")
print(f"well depth ratio 20e/18e: {table[2][4]/table[0][4]:.3f}")
print(f"cost of two e1g* electrons at fixed h: {vertical_cost:.3f} eV")
print(f"energy regained by lengthening: {relaxation:.3f} eV")
print(f"control, two e2u electrons: |shift| {abs(control_shift):.4f} nm")
print("model variations: lengthening and force constant ratio")
for label, shift, ratio in variant_results:
    print(f"  {label}: {shift:.4f} nm, {ratio:.3f}")
print("heavier metal: d level 1.0 eV lower, p-d couplings x 0.9")
print(f"  change of h, metal only: {metal_only:.4f} nm")
print(f"  change of h, metal and occupation: {both:.4f} nm")
print(f"18-electron gap to e1g*: {gap:.3f} eV")
print(f"Boltzmann factor of bare orbital gap at {TEMPERATURE:.0f} K: {boltzmann:.1e}")
print(f"exchange energy per parallel pair (chosen): {EXCHANGE:.2f} eV")
print(f"18-electron triplet cost at fixed h: {triplet_cost:.3f} eV")
print(f"18-electron quintet cost at fixed h: {quintet_cost:.3f} eV")
print("all tests passed")
```

It prints:

```
ring radius 0.120 nm; 18-electron h (input) 0.165 nm
d level above ring e1: 2.50 eV
ring neighbour coupling beta: -2.50 eV
p-d sigma, pi couplings: -1.60, 0.72 eV
coupling falls as distance to the power -3.5
repulsion range: 0.020 nm
fitted repulsion at 18-electron minimum: 4.582 eV
group coupling a1g: -0.865 eV
group coupling e1g: -2.676 eV
group coupling e2g: -1.317 eV
e1g half splitting W: 2.953 eV
e1g* shift above d level: 1.703 eV
metal share of e1g*: 0.712
d-type levels relative to free d level, eV:
  e2g -0.485, a1g 0.123, e1g* 1.703
e1g interaction at fixed h, n*=0: -9.697 eV
e1g interaction at fixed h, n*=1: -7.272 eV
e1g interaction at fixed h, n*=2: -4.848 eV
ratio n*=2 to n*=0: 0.500
slope of e1g* level: -29.48 eV/nm per electron
18 electrons, n*=0: h 0.1650 nm, M-C 0.2040 nm
  k 609.9 N/m, stretch 282 cm^-1, well depth 4.172 eV
19 electrons, n*=1: h 0.1742 nm, M-C 0.2115 nm
  k 392.1 N/m, stretch 226 cm^-1, well depth 2.592 eV
20 electrons, n*=2: h 0.1878 nm, M-C 0.2228 nm
  k 205.5 N/m, stretch 164 cm^-1, well depth 1.305 eV
ring mass used: 65.0 u
lengthening of h, full: 0.0228 nm
lengthening of h, first order: 0.0155 nm
M-C lengthening: 0.0188 nm
force constant ratio 20e/18e: 0.337
well depth ratio 20e/18e: 0.313
cost of two e1g* electrons at fixed h: 3.406 eV
energy regained by lengthening: 0.539 eV
control, two e2u electrons: |shift| 0.0000 nm
model variations: lengthening and force constant ratio
  repulsion range 0.017 nm: 0.0159 nm, 0.417
  repulsion range 0.023 nm: 0.0333 nm, 0.246
  all p-d overlaps, e1g 0.10: 0.0356 nm, 0.185
  ionic, metal charge +1: 0.0168 nm, 0.479
heavier metal: d level 1.0 eV lower, p-d couplings x 0.9
  change of h, metal only: 0.0071 nm
  change of h, metal and occupation: 0.0313 nm
18-electron gap to e1g*: 1.580 eV
Boltzmann factor of bare orbital gap at 300 K: 2.9e-27
exchange energy per parallel pair (chosen): 0.60 eV
18-electron triplet cost at fixed h: 0.980 eV
18-electron quintet cost at fixed h: 1.369 eV
all tests passed
```
